# Why Mixing Equal-Straggle Gaussian Implants Never Sharpens Log-Concentration Curvature: test program

```python
"""
Result under test: for n(x) = sum_i Q_i g(x-R_i), with Q_i >= 0 and g a
Gaussian of common straggle sigma,
    (ln n)'' = -1/sigma^2 + V(x)/sigma^4 >= -1/sigma^2.
x: depth; Q_i: dose; R_i: centre; V: variance of centres weighted by the
local shares Q_i g(x-R_i)/n(x). Lengths are in nm, doses in cm^-2.
Curvatures on the test side are finite differences of ln n itself.
"""
import numpy as np
from scipy.constants import k, e, zero_Celsius
from scipy.optimize import brentq
from scipy.stats import norm


def components(x, dose, centre, straggle):
    x = np.asarray(x, dtype=float)[..., None]
    return dose / (np.sqrt(2*np.pi)*straggle) * np.exp(
        -(x-centre)**2/(2*straggle**2))


def log_profile(x, dose, centre, straggle):
    return np.log(components(x, dose, centre, straggle).sum(axis=-1))


def local_moments(x, dose, centre, straggle):
    parts = components(x, dose, centre, straggle)
    share = parts/parts.sum(axis=-1, keepdims=True)
    mean = (share*centre).sum(axis=-1)
    variance = (share*(centre-mean[..., None])**2).sum(axis=-1)
    return mean, variance


def second_difference(func, x, h):
    return (-func(x+2*h)+16*func(x+h)-30*func(x)
            + 16*func(x-h)-func(x-2*h))/(12*h*h)


def first_difference(func, x, h):
    return (-func(x+2*h)+8*func(x+h)-8*func(x-h)+func(x-2*h))/(12*h)


# Random non-negative mixtures, with straggle as the unit of length.
rng = np.random.default_rng(12)
grid = np.linspace(-5, 5, 401)
worst_identity = 0.0
lowest_random = np.inf
for trial in range(200):
    count = rng.integers(2, 7)
    q = rng.uniform(0.05, 1, count)
    r = rng.uniform(-2, 2, count)

    def logn(x):
        return log_profile(x, q, r, 1.0)

    mean, var = local_moments(grid, q, r, 1.0)
    curv = second_difference(logn, grid, 0.02)
    worst_identity = max(worst_identity, np.max(abs(curv-(-1+var))))
    lowest_random = min(lowest_random, curv.min())
    assert np.allclose(first_difference(logn, grid, 0.02), mean-grid,
                       atol=1e-5)
    mean_slope = first_difference(
        lambda x: local_moments(x, q, r, 1.0)[0], grid, 0.02)
    assert np.allclose(mean_slope, var, atol=1e-5)
    assert curv.max() <= -1+np.ptp(r)**2/4+1e-5
    # Midpoint convexity after removing the common Gaussian factor.
    a, b = rng.uniform(-5, 5, (2, 100))
    convex = lambda x: logn(x)+x*x/2
    assert np.all(convex((a+b)/2) <= (convex(a)+convex(b))/2+1e-11)
    # Floor below the highest peak.
    top = np.argmax(logn(grid))
    peak = brentq(lambda x: float(local_moments(x, q, r, 1.0)[0]-x),
                  grid[top-1], grid[top+1])
    assert np.all(logn(grid) >= logn(peak)-(grid-peak)**2/2-1e-10)
assert worst_identity < 1e-5
assert lowest_random >= -1-1e-5

# Two equal doses: one peak below separation 2 sigma, two above it.
fine = np.linspace(-3, 3, 601)
peak_counts = []
for separation in (1.9, 2.1):
    y = log_profile(fine, np.ones(2),
                    np.array([-separation/2, separation/2]), 1.0)
    peak_counts.append(int(np.sum((y[1:-1] > y[:-2]) &
                                  (y[1:-1] > y[2:]))))
assert peak_counts == [1, 2]

# Boron in silicon: rough typical ranges and straggles.
dose = np.array([1.0e13, 0.6e13, 1.4e13])
centre = np.array([110.0, 140.0, 170.0])
sigma = 45.0
single = -1/sigma**2
depth = np.linspace(0, 350, 701)
example_log = lambda x: log_profile(x, dose, centre, sigma)
mean, var = local_moments(depth, dose, centre, sigma)
curv = second_difference(example_log, depth, 1.0)
assert np.allclose(curv*sigma**2, -1+var/sigma**2, atol=1e-5)
assert curv.min() > single
dose_mean = np.average(centre, weights=dose)
dose_variance = np.average((centre-dose_mean)**2, weights=dose)
assert abs(curv[-1]*sigma**2-(-1+dose_variance/sigma**2)) > 0.1
far = second_difference(example_log, np.array(900.0), 1.0)*sigma**2
assert abs(far+1) < 1e-4

peak = brentq(lambda x: float(
    local_moments(x, dose, centre, sigma)[0]-x), 110, 170)
half = lambda x: float(example_log(x)-example_log(peak)+np.log(2))
width = brentq(half, peak, peak+200)-brentq(half, peak-200, peak)
single_width = 2*np.sqrt(2*np.log(2))*sigma
assert width > single_width
peak_conc = float(np.exp(example_log(peak))*1e7)
peak_curv = float(second_difference(example_log, np.array(peak), 1.0))

# A subtracted implant breaks the bound throughout the positive net region.
net_dose = np.array([1.0e13, -0.3e13])
net_centre = np.array([110.0, 170.0])
net_depth = np.linspace(20, 160, 141)
net_log = lambda x: log_profile(x, net_dose, net_centre, sigma)
net_curv = second_difference(net_log, net_depth, 1.0)
net_var = local_moments(net_depth, net_dose, net_centre, sigma)[1]
assert np.allclose(net_curv*sigma**2, -1+net_var/sigma**2, atol=1e-3)
assert np.all(net_curv < single)
net_at_110 = float(second_difference(net_log, np.array(110.0), 1.0))

# Unequal straggles: general identity and narrowest-component bound.
widths = np.array([40.0, 45.0, 50.0])
unequal_log = lambda x: log_profile(x, dose, centre, widths)
unequal_curv = second_difference(unequal_log, depth, 1.0)
parts = components(depth, dose, centre, widths)
share = parts/parts.sum(axis=1, keepdims=True)
score = (centre-depth[:, None])/widths**2
score_mean = (share*score).sum(axis=1)
general = (share*(-1/widths**2)).sum(axis=1) + (
    share*(score-score_mean[:, None])**2).sum(axis=1)
assert np.allclose(unequal_curv*sigma**2, general*sigma**2, atol=1e-5)
assert unequal_curv.min() >= -1/widths.min()**2
same_centre = lambda x: log_profile(
    x, np.ones(2), np.zeros(2), np.array([30.0, 60.0]))
centre_curv = second_difference(same_centre, np.array(0.0), 0.5)
assert -1/30**2 < centre_curv < -1/60**2

# Skewed shape: Pearson IV with checked moments.
skew, kurtosis = -0.5, 3.6
den = 10*kurtosis-12*skew**2-18
pa = -skew*sigma*(kurtosis+3)/den
pb0 = -sigma**2*(4*kurtosis-3*skew**2)/den
pb2 = -(2*kurtosis-3*skew**2-6)/den
disc = 4*pb0*pb2-pa**2
assert disc > 0


def log_pearson(y):
    quad = pb0+pa*y+pb2*y*y
    root = np.sqrt(disc)
    return (np.log(abs(quad/pb0))/(2*pb2)
            - (2*pa+pa/pb2)/root*(np.arctan((2*pb2*y+pa)/root)
                                  - np.arctan(pa/root)))


y = np.linspace(-2000, 2000, 40001)
shape = np.exp(log_pearson(y))
shape /= shape.sum()
shape_mean = np.sum(y*shape)
shape_var = np.sum((y-shape_mean)**2*shape)
shape_skew = np.sum((y-shape_mean)**3*shape)/shape_var**1.5
shape_kurt = np.sum((y-shape_mean)**4*shape)/shape_var**2
assert abs(shape_mean) < 1e-3
assert abs(np.sqrt(shape_var)-sigma) < 1e-3
assert abs(shape_skew-skew) < 1e-4
assert abs(shape_kurt-kurtosis) < 1e-3
skew_log = lambda x: np.log(np.sum(
    dose*np.exp(log_pearson(x[..., None]-centre)), axis=-1))
skew_curv = second_difference(skew_log, depth, 1.0)
shape_curv = second_difference(log_pearson, np.linspace(-400, 400, 1601), 1.0)
offset = depth[:, None]-centre
quad = pb0+pa*offset+pb2*offset**2
score = (offset-pa)/quad
score_slope = (quad-(offset-pa)*(pa+2*pb2*offset))/quad**2
share = dose*np.exp(log_pearson(offset))
share /= share.sum(axis=1, keepdims=True)
score_mean = (share*score).sum(axis=1)
general = (share*score_slope).sum(axis=1) + (
    share*(score-score_mean[:, None])**2).sum(axis=1)
assert np.allclose(skew_curv*sigma**2, general*sigma**2, atol=1e-4)
assert skew_curv.min() >= shape_curv.min()-1e-9

# Broad component standing for a channelled tail.
tail_fraction, tail_centre, tail_width = 0.05, 230.0, 90.0
tail_dose = np.append((1-tail_fraction)*dose, tail_fraction*dose.sum())
tail_log = lambda x: log_profile(
    x, tail_dose, np.append(centre, tail_centre),
    np.array([sigma, sigma, sigma, tail_width]))
tail_ratio = float(np.exp(tail_log(400.0)-example_log(400.0)))
tail_curv = second_difference(tail_log, depth, 1.0)
assert tail_curv.min() >= single

# Annealing: direct convolution, first unbounded, then reflecting surface.
temperature = 1000+zero_Celsius
thermal_ev = k*temperature/e
seconds = 10.0
diffusivity = 0.8*np.exp(-3.5/thermal_ev)      # cm^2/s, rough silicon values
spread = 2*diffusivity*seconds*1e14            # nm^2
source = np.arange(-400, 800, 0.25)+0.125
initial = np.exp(example_log(source))


def kernel(distance):
    return np.exp(-distance**2/(2*spread))/np.sqrt(2*np.pi*spread)


def annealed_open(x):
    return np.log(np.sum(initial*kernel(x[:, None]-source), axis=1)*0.25)


inside = source > 0


def annealed_surface(x):
    s = source[inside]
    weight = kernel(x[:, None]-s)+kernel(x[:, None]+s)
    return np.log(np.sum(initial[inside]*weight, axis=1)*0.25)


coarse = np.linspace(0, 350, 176)
new_variance = sigma**2+spread
open_curv = second_difference(annealed_open, coarse, 1.0)
open_var = local_moments(coarse, dose, centre, np.sqrt(new_variance))[1]
assert np.allclose(open_curv*new_variance, -1+open_var/new_variance, atol=1e-4)
surface_curv = second_difference(annealed_surface, coarse, 1.0)
assert surface_curv.min()*new_variance >= -1-1e-3
surface_ratio = float(np.exp(annealed_surface(np.array([0.0]))
                             - annealed_open(np.array([0.0])))[0])
outside = float(np.sum(dose*norm.cdf(-centre/sigma))/dose.sum())
intrinsic = 4e16*temperature**1.5*np.exp(-0.60/thermal_ev)
hole_ratio = peak_conc/(2*intrinsic)+np.sqrt(1+(peak_conc/(2*intrinsic))**2)
transient = 20.0

print("random mixtures: lowest curvature x sigma^2 =", f"{lowest_random:.5f}")
print("random mixtures: largest identity error =", f"{worst_identity:.1e}")
print("peaks at separations 1.9 and 2.1 sigma:", *peak_counts)
print("implant doses (1e13 cm^-2):", *(f"{v/1e13:.1f}" for v in dose))
print("implant centres (nm):", *(f"{v:.0f}" for v in centre))
print(f"common straggle = {sigma:.0f} nm")
print(f"single curvature = {single*1e4:.3f} e-4 nm^-2")
print(f"single curvature = {single/np.log(10)*1e4:.3f} e-4 decades/nm^2")
print(f"dose-weighted centre variance = {dose_variance:.1f} nm^2")
print("depth nm | conc cm^-3 | apparent centre nm | V nm^2 | curv e-4 nm^-2")
for x in (50.0, 110.0, 140.0, 170.0, 250.0, 350.0):
    m, v = local_moments(x, dose, centre, sigma)
    c = second_difference(example_log, np.array(x), 1.0)
    n = np.exp(example_log(x))*1e7
    print(f"{x:.0f} | {n:.3e} | {m:.2f} | {v:.1f} | {c*1e4:.3f}")
print(f"peak depth = {peak:.2f} nm")
print(f"peak concentration = {peak_conc:.3e} cm^-3")
print(f"peak curvature = {peak_curv*1e4:.3f} e-4 nm^-2")
print(f"peak curvature = {peak_curv/np.log(10)*1e4:.3f} e-4 decades/nm^2")
print(f"peak / single curvature = {peak_curv/single:.3f}")
print(f"mixture full width at half height = {width:.1f} nm")
print(f"single full width at half height = {single_width:.1f} nm")
print("net-doping case: doses +1.0 and -0.3 e13 cm^-2 at 110 and 170 nm")
print(f"net / single curvature at 110 nm = {net_at_110/single:.3f}")
print("sharpest curvature / equal-straggle single, depths 0 to 350 nm:")
print(f"  equal-straggle mixture = {curv.min()/single:.3f}")
print(f"  straggles 40, 45, 50 nm = {unequal_curv.min()/single:.3f}")
print(f"  skewed mixture = {skew_curv.min()/single:.3f}")
print(f"  with channelled tail = {tail_curv.min()/single:.3f}")
print(f"skewed single, sharpest / Gaussian = {shape_curv.min()/single:.3f}")
print(f"Pearson skewness, kurtosis = {shape_skew:.2f}, {shape_kurt:.2f}")
print(f"tail: dose {100*tail_fraction:.0f} %, centre {tail_centre:.0f} nm,",
      f"straggle {tail_width:.0f} nm")
print(f"tail raises concentration at 400 nm by factor {tail_ratio:.2e}")
print(f"Gaussian dose outside silicon = {100*outside:.2f} %")
print(f"anneal = {temperature-zero_Celsius:.0f} C for {seconds:.0f} s")
print(f"boron diffusivity = {diffusivity:.2e} cm^2/s")
print(f"anneal variance 2Dt = {spread:.1f} nm^2")
print(f"annealed single curvature = {-1e4/new_variance:.3f} e-4 nm^-2")
print(f"reflecting / unbounded surface concentration = {surface_ratio:.3f}")
print(f"intrinsic concentration at anneal = {intrinsic:.2e} cm^-3")
print(f"hole / intrinsic concentration at peak = {hole_ratio:.3f}")
print(f"assumed transient-enhanced spread = {transient:.0f} nm")
print("single curvature with anneal and transient spread =",
      f"{-1e4/(new_variance+transient**2):.3f} e-4 nm^-2")
print("done: every assertion held")
```

It prints:

```
random mixtures: lowest curvature x sigma^2 = -1.00000
random mixtures: largest identity error = 1.3e-06
peaks at separations 1.9 and 2.1 sigma: 1 2
implant doses (1e13 cm^-2): 1.0 0.6 1.4
implant centres (nm): 110 140 170
common straggle = 45 nm
single curvature = -4.938 e-4 nm^-2
single curvature = -2.145 e-4 decades/nm^2
dose-weighted centre variance = 704.0 nm^2
depth nm | conc cm^-3 | apparent centre nm | V nm^2 | curv e-4 nm^-2
50 | 4.719e+17 | 119.08 | 325.2 | -4.145
110 | 1.823e+18 | 133.81 | 651.3 | -3.350
140 | 2.236e+18 | 143.81 | 671.3 | -3.301
170 | 2.032e+18 | 152.95 | 543.7 | -3.612
250 | 2.894e+17 | 165.77 | 152.7 | -4.566
350 | 4.269e+14 | 169.22 | 25.3 | -4.877
peak depth = 145.67 nm
peak concentration = 2.248e+18 cm^-3
peak curvature = -3.337 e-4 nm^-2
peak curvature = -1.449 e-4 decades/nm^2
peak / single curvature = 0.676
mixture full width at half height = 126.8 nm
single full width at half height = 106.0 nm
net-doping case: doses +1.0 and -0.3 e13 cm^-2 at 110 and 170 nm
net / single curvature at 110 nm = 1.285
sharpest curvature / equal-straggle single, depths 0 to 350 nm:
  equal-straggle mixture = 0.988
  straggles 40, 45, 50 nm = 1.177
  skewed mixture = 2.344
  with channelled tail = 0.856
skewed single, sharpest / Gaussian = 2.373
Pearson skewness, kurtosis = -0.50, 3.60
tail: dose 5 %, centre 230 nm, straggle 90 nm
tail raises concentration at 400 nm by factor 4.19e+03
Gaussian dose outside silicon = 0.26 %
anneal = 1000 C for 10 s
boron diffusivity = 1.12e-14 cm^2/s
anneal variance 2Dt = 22.4 nm^2
annealed single curvature = -4.884 e-4 nm^-2
reflecting / unbounded surface concentration = 1.208
intrinsic concentration at anneal = 7.66e+18 cm^-3
hole / intrinsic concentration at peak = 1.157
assumed transient-enhanced spread = 20 nm
single curvature with anneal and transient spread = -4.086 e-4 nm^-2
done: every assertion held
```
